# Injecting Monte Carlo carriers from a thermal contact with flux-weighted velocities: a numerical check

```python
"""
Thermal-contact injection for Monte Carlo carriers.
Result under test: carriers crossing a plane from a Maxwellian contact have
normal-velocity density (v/s^2) exp(-v^2/(2 s^2)), v > 0, s = sqrt(kT/m), and
mean normal energy kT; ordinary Maxwell sampling v = |Gaussian| gives kT/2.
Consequences for density, barrier current and heat flow are tested as well.
Symbols: n0 contact density, psi barrier seen from the contact, b = psi/kT,
phi_b barrier from the metal Fermi level, V forward bias, W depletion width.
Scaled quantities use s for velocity and kT for energy.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erfc
from scipy.stats import ks_2samp

rng = np.random.default_rng(20240611)
q, kB, h, hbar, m0 = sc.e, sc.k, sc.h, sc.hbar, sc.m_e


def flux_speed(count):
    """Scaled normal speeds of carriers that cross the contact plane."""
    return np.sqrt(-2.0 * np.log(1.0 - rng.random(count)))


def ordinary_speed(count):
    """Scaled normal speeds from an ordinary half-Maxwellian."""
    return np.abs(rng.standard_normal(count))


# ---------- example inputs (rough typical values, SI inside) ----------
T = 300.0
mass_ratio, eps_r = 0.067, 12.9
phi_b, V = 0.75, 0.50                 # eV, V
n0 = 1e16 * 1e6                       # m^-3
area = 10e-12                         # m^2
dt = 20e-15                           # s
box = 100e-9                          # m
m, eps = mass_ratio * m0, eps_r * sc.epsilon_0
kT = kB * T
kT_eV = kT / q
s = np.sqrt(kT / m)
flux = n0 * s / np.sqrt(2 * np.pi)
per_step = flux * area * dt

# ---------- moments by quadrature from the Maxwellian ----------
def maxwell_moment(power):
    return quad(lambda v: v**power * np.exp(-v * v / 2), 0, np.inf)[0]

E_flux = 0.5 * maxwell_moment(3) / maxwell_moment(1)
E_ord = 0.5 * maxwell_moment(2) / maxwell_moment(0)
assert abs(E_flux - 1) < 1e-8 and abs(E_ord - 0.5) < 1e-8

# ---------- actual crossers of a Maxwellian reservoir in one step ----------
depth, n_res = 6.0, 2_400_000         # depth in units of s*dt
start = -depth * rng.random(n_res)
speed = rng.standard_normal(n_res)
end = start + speed
crossed = end > 0
v_cross, entry_fraction = speed[crossed], end[crossed] / speed[crossed]
expected_cross = n_res / depth / np.sqrt(2 * np.pi)
E_cross = 0.5 * np.mean(v_cross**2)
sample_f, sample_o = flux_speed(400_000), ordinary_speed(400_000)
ks_flux = ks_2samp(v_cross, sample_f).statistic
ks_ord = ks_2samp(v_cross, sample_o).statistic
assert abs(crossed.sum() / expected_cross - 1) < 0.015
assert abs(E_cross - 1) < 0.015
assert ks_flux < 0.01 and ks_ord > 0.1
assert abs(entry_fraction.mean() - 0.5) < 0.005
assert abs(entry_fraction.var() - 1 / 12) < 0.002
assert abs(np.corrcoef(entry_fraction, v_cross)[0, 1]) < 0.015
E_sample_f, E_sample_o = 0.5 * np.mean(sample_f**2), 0.5 * np.mean(sample_o**2)
tangential = 0.5 * np.mean(np.sum(rng.standard_normal((400_000, 2))**2, axis=1))
E_reweighted = 0.5 * np.sum(sample_o**3) / np.sum(sample_o)
assert abs(E_sample_f - 1) < 0.01 and abs(E_sample_o - 0.5) < 0.01
assert abs(E_sample_f + tangential - 2) < 0.02
assert abs(E_sample_o + tangential - 1.5) < 0.02
assert abs(E_reweighted - 1) < 0.015

# ---------- full injection algorithm: initially empty box, two contacts ----------
# The field is held at zero (no carrier space charge) and there are no collisions.
n_steps = 2000
N_eq = n0 * area * box
step_length = s * dt / box            # scaled flight per step for speed s


def run_box(sampler):
    x, v = np.empty(0), np.empty(0)
    counts, energies, times = [], [], []
    bins = np.zeros(5)
    for step in range(1, n_steps + 1):
        x = x + v * step_length
        left, right = rng.poisson(per_step, 2)
        new_v = sampler(left + right)
        new_x = new_v * rng.random(left + right) * step_length
        new_x[left:] = 1.0 - new_x[left:]
        new_v[left:] *= -1.0
        x, v = np.concatenate((x, new_x)), np.concatenate((v, new_v))
        keep = (x > 0) & (x < 1)
        x, v = x[keep], v[keep]
        if step > n_steps // 2 and step % 10 == 0:
            counts.append(x.size)
            energies.append(0.5 * np.sum(v * v))
            times.append(step * step_length)
            bins += np.histogram(x, bins=5, range=(0, 1))[0]
    density = np.mean(counts) / N_eq
    energy = np.sum(energies) / np.sum(counts)
    return density, energy, 5 * bins / len(counts) / N_eq, np.array(times)


dens_f, en_f, bins_f, _ = run_box(flux_speed)
dens_o, en_o, _, times = run_box(ordinary_speed)
growth = np.log(times) + 1 + (np.log(2) - np.euler_gamma) / 2
dens_o_formula = np.mean(2 / np.pi * growth)
en_o_formula = 0.5 / np.mean(growth)
assert abs(dens_f - 1) < 0.02 and abs(en_f - 0.5) < 0.015
assert np.max(np.abs(bins_f - 1)) < 0.03
assert abs(dens_o / dens_o_formula - 1) < 0.05
assert abs(en_o / en_o_formula - 1) < 0.06

# ---------- depletion barrier and trajectories through it ----------
Nc = 2 * (2 * np.pi * m * kT / h**2)**1.5
zeta = kT_eV * np.log(Nc / n0)
psi = phi_b - zeta - V
b = psi / kT_eV
W = np.sqrt(2 * eps * psi / (q * n0))
pass_f, pass_o = np.exp(-b), erfc(np.sqrt(b))
excess_o = 0.5 + np.sqrt(b / np.pi) * np.exp(-b) / pass_o - b


def fly_barrier(sampler, count=2_000_000, steps=60):
    """Verlet flight in U = b x^2 (x in W); x rises until a quarter period."""
    tau = np.pi / (2 * np.sqrt(2 * b)) / steps
    x, v = np.zeros(count), sampler(count)
    for _ in range(steps):
        v -= b * tau * x
        x += tau * v
        v -= b * tau * x
    over = x >= 1
    excess = 0.5 * v[over]**2 + b * x[over]**2 - b
    return over.sum(), count, excess.mean()


for sampler, fraction, excess in ((flux_speed, pass_f, 1.0),
                                  (ordinary_speed, pass_o, excess_o)):
    hits, count, mean_excess = fly_barrier(sampler)
    assert abs(hits - count * fraction) < 5 * np.sqrt(count * fraction)
    assert abs(mean_excess - excess) < 5 / np.sqrt(hits)
    if sampler is flux_speed:
        mc_pass_f, mc_excess_f = hits / count, mean_excess
    else:
        mc_pass_o, mc_excess_o = hits / count, mean_excess
# energy left above the barrier, integrated over the ordinary speed density
v_min = np.sqrt(2 * b)
weight = quad(lambda v: np.exp(b - v * v / 2), v_min, v_min + 12)[0]
above = quad(lambda v: (v * v / 2 - b) * np.exp(b - v * v / 2),
             v_min, v_min + 12)[0]
assert abs(above / weight - excess_o) < 1e-7

# ---------- charge and heat flow ----------
J_f, J_o = q * flux * pass_f, q * flux * pass_o          # A/m^2
A_star = 4 * np.pi * q * m * kB**2 / h**3


def richardson(temp):
    return A_star * temp**2 * np.exp(-(phi_b - V) * q / (kB * temp))


assert abs(J_f / richardson(T) - 1) < 1e-9
heat_f = J_f * (phi_b + 2 * kT_eV)
heat_o = J_o * (phi_b + (excess_o + 1) * kT_eV)

# ---------- sizes of neglected effects ----------
field = 2 * psi / W
lowering = np.sqrt(q * field / (4 * np.pi * eps))
b_low = b - lowering / kT_eV
ratio_low = np.exp(-b_low) / erfc(np.sqrt(b_low))


def wkb_transmission(e):
    """Below-barrier transmission at scaled energy e, abrupt metal side."""
    turn = np.sqrt(e / b)
    action = quad(lambda x: np.sqrt(max(b * x * x - e, 0.0)), turn, 1)[0]
    return np.exp(-2 * W * np.sqrt(2 * m * kT) / hbar * action)


nodes, weights = np.polynomial.legendre.leggauss(80)
e_nodes, e_weights = b * (nodes + 1) / 2, b * weights / 2
trans = np.array([wkb_transmission(e) for e in e_nodes])
tunnel_f = np.sum(e_weights * np.exp(-e_nodes) * trans)
tunnel_o = np.sum(e_weights * np.exp(-e_nodes) * trans
                  / np.sqrt(np.pi * e_nodes))
tunnel_gain = 1 + tunnel_f / pass_f
ratio_tunnel = (pass_f + tunnel_f) / (pass_o + tunnel_o)


def fermi_density(eta):
    return 4 / np.sqrt(np.pi) * quad(
        lambda y: y * y / (1 + np.exp(y * y - eta)), 0, 8)[0]


eta = brentq(lambda z: fermi_density(z) - n0 / Nc, -12, 2)
supply = lambda e: np.log1p(np.exp(eta - e))
E_degenerate = (quad(lambda e: e * supply(e), 0, 50)[0]
                / quad(supply, 0, 50)[0])

alpha = 0.64                          # 1/eV, rough typical nonparabolicity
a = alpha * kT_eV
k_nodes, k_weights = np.polynomial.legendre.leggauss(160)
k_nodes, k_weights = 5 * (k_nodes + 1), 5 * k_weights
kn, kt = np.meshgrid(k_nodes, k_nodes, indexing="ij")
band = lambda k2: (np.sqrt(1 + 4 * a * k2) - 1) / (2 * a)
energy, minimum = band(kn**2 + kt**2), band(kt**2)
cross_weight = (np.outer(k_weights, k_weights) * kt * np.exp(-energy)
                * 2 * kn / (1 + 2 * a * energy))
E_np_normal = np.sum(cross_weight * (energy - minimum)) / np.sum(cross_weight)
E_np_tang = np.sum(cross_weight * minimum) / np.sum(cross_weight)
assert abs(E_np_normal - 1) < 1e-6
assert abs(E_np_tang - (1 + 4 * a) / (1 + 2 * a)) < 1e-6

mobility = 0.7                        # m^2/(V s), rough typical
mean_speed = np.sqrt(8 / np.pi) * s
free_path = mean_speed * m * mobility / q
L_mass, L_gap = 0.56, 0.29            # rough typical: m0 units, eV
L_share = (L_mass / mass_ratio)**1.5 * np.exp(-L_gap / kT_eV)

# ---------- output ----------
def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Temperature", T, "K")
show("Effective mass", mass_ratio, "m0")
show("Relative permittivity", eps_r)
show("Metal barrier phi_b", phi_b, "eV")
show("Forward bias", V, "V")
show("Doping n0", n0 / 1e6, "cm^-3")
show("Contact area", area * 1e12, "um^2")
show("Time step", dt * 1e15, "fs")
show("Thermal energy kT", kT_eV * 1e3, "meV")
show("Velocity scale s", s * 100, "cm/s")
show("Injected flux", flux / 1e4, "cm^-2 s^-1")
show("Mean carriers injected per step", per_step)
show("Normal energy, flux law", E_flux * kT_eV * 1e3, "meV")
show("Normal energy, ordinary law", E_ord * kT_eV * 1e3, "meV")
show("Normal energy, reservoir crossers", E_cross, "kT")
show("Normal energy, flux sampler", E_sample_f, "kT")
show("Normal energy, ordinary sampler", E_sample_o, "kT")
show("Normal energy, ordinary reweighted by v", E_reweighted, "kT")
show("KS distance crossers/flux sampler", ks_flux, fmt=".4f")
show("KS distance crossers/ordinary sampler", ks_ord, fmt=".4f")
show("Box length", box * 1e9, "nm")
show("Box run duration", n_steps * dt * 1e12, "ps")
show("Equilibrium carriers in box", N_eq)
show("Box density, flux sampler, last half", dens_f, "n0")
show("Box density, ordinary, zero field, last half", dens_o, "n0")
show("Box density, ordinary, zero field, formula", dens_o_formula, "n0")
show("Box normal energy per carrier, flux", en_f, "kT")
show("Box normal energy per carrier, ordinary, zero field", en_o, "kT")
show("Conduction edge above Fermi level", zeta, "eV")
show("Remaining barrier psi", psi, "eV")
show("Barrier b = psi/kT", b)
show("Depletion width W", W * 1e9, "nm")
print(f"Pass fraction, flux: formula {pass_f:.3e}, flights {mc_pass_f:.3e}")
print(f"Pass fraction, ordinary: formula {pass_o:.3e}, flights {mc_pass_o:.3e}")
show("Current ratio flux/ordinary, no collisions", pass_f / pass_o)
print(f"Energy above barrier, flux: formula 1 kT, flights {mc_excess_f:.3f} kT")
print(f"Same, ordinary: formula {excess_o:.3f} kT, flights {mc_excess_o:.3f} kT")
show("Richardson constant A*", A_star / 1e4, "A cm^-2 K^-2")
show("Current density, flux", J_f / 1e4, "A/cm^2")
show("Current density, ordinary", J_o / 1e4, "A/cm^2")
show("Heat flow to metal, flux", heat_f / 1e4, "W/cm^2")
show("Heat flow to metal, ordinary", heat_o / 1e4, "W/cm^2")
show("Peak field, depletion approximation", field / 1e8, "MV/cm")
show("Image-force lowering", lowering * 1e3, "meV")
show("Current factor from lowering", np.exp(lowering / kT_eV))
show("Flux/ordinary ratio with lowering", ratio_low)
show("Current factor from WKB tunnelling, reflection left out", tunnel_gain)
show("Flux/ordinary ratio with tunnelling", ratio_tunnel)
show("Normal energy with degeneracy", E_degenerate, "kT", ".5f")
show("Nonparabolicity alpha (rough)", alpha, "1/eV")
show("Normal energy, nonparabolic", E_np_normal, "kT", ".5f")
show("Tangential energy, nonparabolic", E_np_tang, "kT", ".5f")
print(f"L valley (rough): mass {L_mass} m0, gap {L_gap} eV")
show("L/Gamma population ratio", L_share)
show("Mobility (rough)", mobility * 1e4, "cm^2/(V s)")
show("Mean free path", free_path * 1e9, "nm")
show("Length of last kT below barrier top, linear estimate", kT_eV / field * 1e9, "nm")
show("Reverse/forward emission", np.exp(-V / kT_eV))
show("Current factor 350 K / 300 K", richardson(350.0) / richardson(T))
print("PASS")
```

It prints:

```
Temperature: 300 K
Effective mass: 0.067 m0
Relative permittivity: 12.9
Metal barrier phi_b: 0.75 eV
Forward bias: 0.5 V
Doping n0: 1e+16 cm^-3
Contact area: 10 um^2
Time step: 20 fs
Thermal energy kT: 25.85 meV
Velocity scale s: 2.605e+07 cm/s
Injected flux: 1.039e+23 cm^-2 s^-1
Mean carriers injected per step: 207.9
Normal energy, flux law: 25.85 meV
Normal energy, ordinary law: 12.93 meV
Normal energy, reservoir crossers: 1.002 kT
Normal energy, flux sampler: 0.9997 kT
Normal energy, ordinary sampler: 0.5009 kT
Normal energy, ordinary reweighted by v: 1.001 kT
KS distance crossers/flux sampler: 0.0019
KS distance crossers/ordinary sampler: 0.3029
Box length: 100 nm
Box run duration: 40 ps
Equilibrium carriers in box: 1e+04
Box density, flux sampler, last half: 0.9968 n0
Box density, ordinary, zero field, last half: 3.439 n0
Box density, ordinary, zero field, formula: 3.438 n0
Box normal energy per carrier, flux: 0.5031 kT
Box normal energy per carrier, ordinary, zero field: 0.09229 kT
Conduction edge above Fermi level: 0.09755 eV
Remaining barrier psi: 0.1525 eV
Barrier b = psi/kT: 5.897
Depletion width W: 147.4 nm
Pass fraction, flux: formula 2.747e-03, flights 2.783e-03
Pass fraction, ordinary: formula 5.941e-04, flights 5.700e-04
Current ratio flux/ordinary, no collisions: 4.624
Energy above barrier, flux: formula 1 kT, flights 0.985 kT
Same, ordinary: formula 0.938 kT, flights 0.935 kT
Richardson constant A*: 8.052 A cm^-2 K^-2
Current density, flux: 45.74 A/cm^2
Current density, ordinary: 9.892 A/cm^2
Heat flow to metal, flux: 36.67 W/cm^2
Heat flow to metal, ordinary: 7.915 W/cm^2
Peak field, depletion approximation: 0.02068 MV/cm
Image-force lowering: 15.19 meV
Current factor from lowering: 1.8
Flux/ordinary ratio with lowering: 4.417
Current factor from WKB tunnelling, reflection left out: 1.52
Flux/ordinary ratio with tunnelling: 4.46
Normal energy with degeneracy: 1.00287 kT
Nonparabolicity alpha (rough): 0.64 1/eV
Normal energy, nonparabolic: 1.00000 kT
Tangential energy, nonparabolic: 1.03203 kT
L valley (rough): mass 0.56 m0, gap 0.29 eV
L/Gamma population ratio: 0.0003246
Mobility (rough): 7000 cm^2/(V s)
Mean free path: 110.9 nm
Length of last kT below barrier top, linear estimate: 12.5 nm
Reverse/forward emission: 3.984e-09
Current factor 350 K / 300 K: 5.418
PASS
```
